# Uniform law for the first-to-second breakdown time ratio

## The uniform law and what it assumes

Let $T_1<T_2$ be the times of the first two breakdowns of one dielectric device held under constant stress. If the breakdowns form a Poisson process whose mean count up to time $t$ is

$$M(t)=\left(\frac{t}{\eta}\right)^{b},\qquad \eta>0,\quad b>0,$$

then

$$U=\left(\frac{T_1}{T_2}\right)^{b}\quad\text{is uniformly distributed on }(0,1),$$

and $U$ is statistically independent of $T_2$. The time $\eta$, by which one breakdown is expected on average, does not appear in the law. The slope $b$ does, so a set of measured ratios $T_1/T_2$ carries information on $b$ even when $\eta$ is unknown.

The words "Poisson process" contain more than a Poisson distributed count. Let $N(t)$ be the number of breakdowns up to $t$, with $N(0)=0$. The assumption is that the counts in disjoint time intervals are independent, and that the count in $(s,t]$ is Poisson distributed with mean $M(t)-M(s)$. A Poisson count at one fixed time would not suffice, because it says nothing about where in the elapsed time the breakdowns fell. Independence of the intervals also means that the first breakdown leaves the later breakdown rate unchanged.

The assumption has a simple physical origin. Divide the dielectric into $n$ small cells that fail independently, each at most once. Divide the time up to $t$ into intervals $j$, and let a given cell fail in interval $j$ with probability $\Delta M_j/n$, where $\sum_j\Delta M_j=M$. The probability of finding $k_j$ failures in the intervals, with $K=\sum_j k_j$, is multinomial:

$$P=\frac{n!}{(n-K)!\,\prod_j k_j!}\,\prod_j\left(\frac{\Delta M_j}{n}\right)^{k_j}\left(1-\frac{M}{n}\right)^{n-K}.$$

Let $n$ grow with $M$ and the $k_j$ fixed. Then $n!/[(n-K)!\,n^K]\to1$, since it is a product of $K$ factors that each tend to one, and $(1-M/n)^{n-K}\to e^{-M}=\prod_j e^{-\Delta M_j}$. Hence

$$P\to\prod_j\frac{(\Delta M_j)^{k_j}}{k_j!}\,e^{-\Delta M_j}.$$

The product form is the independence of the intervals, and each factor is a Poisson probability. The power law follows if, for instance, a cell fails once each of its $\nu$ sites holds a defect, the sites fill independently, and each is filled by time $t$ with a small probability proportional to $t^{\alpha}$. The cell has then failed with probability proportional to $t^{\alpha\nu}$, which gives $b=\alpha\nu$. This is one model that leads to a power law; the derivation below needs the power law itself and not its cause.

The breakdown rate is the derivative of the mean count,

$$m(t)=\frac{dM}{dt}=\frac{b}{\eta}\left(\frac{t}{\eta}\right)^{b-1}.$$

For $b<1$ it diverges at $t=0$, but its integral $M(t)$ stays finite, so the derivation below is unaffected. Two probabilities are needed. The probability of no breakdown in $(s,t]$ is the zero-count Poisson term,

$$P(\text{none in }(s,t])=e^{-[M(t)-M(s)]},$$

and the probability of one breakdown in a short interval $dt$ at $t$ is $m(t)\,dt$ to first order in $dt$. With $s=0$ the first of these gives $P(T_1>t)=e^{-(t/\eta)^b}$. The first breakdown time therefore has a Weibull distribution, and $b$ is its Weibull slope.

For the first breakdown to fall in $dt_1$ and the second in $dt_2$, with $t_1<t_2$, four things must happen: no breakdown before $t_1$, one in $dt_1$, none between $t_1$ and $t_2$, and one in $dt_2$. The intervals are disjoint, so the probabilities multiply:

$$f(t_1,t_2)\,dt_1dt_2=e^{-M(t_1)}\;m(t_1)dt_1\;e^{-[M(t_2)-M(t_1)]}\;m(t_2)dt_2 .$$

The terms $M(t_1)$ in the exponents cancel, which leaves

$$f(t_1,t_2)=m(t_1)\,m(t_2)\,e^{-M(t_2)},\qquad 0<t_1<t_2 .$$

Now measure time by the mean count, $x_1=M(t_1)$ and $x_2=M(t_2)$. The function $M$ increases strictly from zero to infinity, so the map is one-to-one and keeps the order of the two events. Since $dx_i=m(t_i)\,dt_i$, the two rates are absorbed and the joint density of $x_1$ and $x_2$ is

$$g(x_1,x_2)=e^{-x_2},\qquad 0<x_1<x_2 .$$

This density does not depend on $x_1$. Once the second breakdown is known to lie at $x_2$, the first is equally likely to lie anywhere between $0$ and $x_2$ on the scale of the mean count. That is the content of the uniform law.

To make it explicit, replace $x_1$ by $u=x_1/x_2$ and keep $x_2$. Then $x_1=u\,x_2$, and the Jacobian is

$$\left|\frac{\partial(x_1,x_2)}{\partial(u,x_2)}\right|=\begin{vmatrix}x_2&u\\0&1\end{vmatrix}=x_2 .$$

The joint density of $u$ and $x_2$ is therefore

$$h(u,x_2)=1\cdot x_2e^{-x_2},\qquad 0<u<1,\quad x_2>0 .$$

It is a product of a function of $u$ and a function of $x_2$, on a domain in which neither variable limits the other. The factor $x_2e^{-x_2}$ integrates to one, so the factor $1$ is the normalized density of $u$. Hence $u$ is uniform and independent of $x_2$, and so also of $T_2$. Up to this point $M$ could have been any smooth function that increases strictly from zero to infinity. The power law enters in the last step,

$$u=\frac{M(T_1)}{M(T_2)}=\frac{(T_1/\eta)^b}{(T_2/\eta)^b}=\left(\frac{T_1}{T_2}\right)^b=U ,$$

where $\eta$ cancels.

The same law can be reached without a change of variables. For $0<r\le1$, the ratio $T_1/T_2$ is at most $r$ when the second breakdown does not come before $T_1/r$. Given a first breakdown at $t$, the interval from $t$ to $t/r$ must be empty. Summing over all $t$,

$$P\!\left(\frac{T_1}{T_2}\le r\right)=\int_0^\infty m(t)e^{-M(t)}\,e^{-[M(t/r)-M(t)]}dt=\int_0^\infty m(t)\,e^{-M(t/r)}dt .$$

For the power law $M(t/r)=r^{-b}M(t)$. With $x=M(t)$ and $dx=m(t)\,dt$,

$$P\!\left(\frac{T_1}{T_2}\le r\right)=\int_0^\infty e^{-x\,r^{-b}}dx=r^{b}.$$

Setting $r=u^{1/b}$ gives $P(U\le u)=u$. For $b=1.2$, a direct sum over short intervals for the first breakdown, which uses nothing but the probabilities of empty intervals, gives $P(U\le0.25)=0.250000$ and $P(U\le0.90)=0.900000$.

A second test starts from simulated events. Candidate events are generated at a constant rate, and each is kept with a probability proportional to $m(t)$; the kept events then form a process with the required rate. For $b=1.2$ this gave 19935 pairs. The largest distance between the distribution function of their $U$ values and that of the uniform law was 0.0045, where sampling noise would exceed 0.0138 in about one case in a thousand. The rank correlation between $U$ and $T_2$ was $-0.0075$. Its standard error for independent quantities is close to $1/\sqrt{19935}=0.0071$, so the value is compatible with zero.

The law is easier to picture through the ratio $T_2/T_1$. For $\rho\ge1$,

$$P\!\left(\frac{T_2}{T_1}>\rho\right)=\rho^{-b}.$$

The median ratio is $2^{1/b}$, and one device in ten has a ratio above $10^{1/b}$. For $b=1.2$ these are 1.78 and 6.8. The tail is a power law, so large ratios are part of the model and need no separate cause. They come from very early first breakdowns and not from unusually late second ones, since $U$ is independent of $T_2$. The mean ratio is

$$\left\langle\frac{T_2}{T_1}\right\rangle=\int_0^1u^{-1/b}du=\frac{b}{b-1}\qquad(b>1),$$

and it is infinite for $b\le1$. The mean square ratio, $\int_0^1u^{-2/b}du$, is infinite already for $b\le2$. An average of measured ratios is therefore a poor summary for such slopes, $b=1.2$ included. For $b=1$ the rate is constant and $T_1/T_2$ itself is uniform. For large $b$ the rate rises steeply, and the two breakdowns lie close together in relative time.

Independence of $T_2$ has a practical consequence. Suppose the test ends at a fixed time $t_e$, and the devices that have not yet shown two breakdowns are left out. This selects devices by $T_2\le t_e$. Because $U$ is independent of $T_2$,

$$P(U\le u\mid T_2\le t_e)=u ,$$

so the ratios that remain still follow the uniform law. The fraction of devices that remain is found from the zero-count and one-count Poisson terms. With $M_e=M(t_e)$,

$$P(T_2\le t_e)=1-e^{-M_e}-M_ee^{-M_e}=1-(1+M_e)e^{-M_e}.$$

For $\eta=1000$ s, $b=1.2$ and $t_e=3000$ s, the mean count is $M_e=3^{1.2}=3.737$ and the fraction is 0.887. The direct sum, restricted to these devices, again gives 0.250000 at $u=0.25$.

Selection by $T_1$ is different, since $U$ is not independent of $T_1$. From $g(x_1,x_2)=e^{-x_2}=e^{-x_1}e^{-(x_2-x_1)}$, the wait $y=x_2-x_1$ is exponentially distributed with mean one, whatever $x_1$ is. At fixed $x_1$, with $s=x_1+y$,

$$\langle U\mid x_1\rangle=\int_0^\infty\frac{x_1}{x_1+y}\,e^{-y}dy=x_1e^{x_1}\int_{x_1}^\infty\frac{e^{-s}}{s}ds=x_1e^{x_1}E_1(x_1),$$

where $E_1$ is the exponential integral. This mean tends to zero for a very early first breakdown and to one for a very late one, while the mean over all devices is $1/2$. Among the simulated pairs with $T_1<0.2\,\eta$ the mean of $U$ was 0.153, and the formula averaged over the same devices gives 0.152. The uniform law thus describes a population. For one device whose first breakdown has just been seen at $T_1$, and whose $\eta$ and $b$ are known, the forecast is

$$P(T_2>t\mid T_1)=e^{-[M(t)-M(T_1)]}.$$

The argument extends to later breakdowns. Let $x_k$ be the $k$-th event on the scale of the mean count. The probability of $k-1$ events before $x_k$ is $x_k^{k-1}e^{-x_k}/(k-1)!$. Multiplying by $e^{-(x_{k+1}-x_k)}$ for the empty interval up to the next event gives the joint density

$$\frac{x_k^{k-1}}{(k-1)!}\,e^{-x_{k+1}},\qquad 0<x_k<x_{k+1}.$$

With $x_k=u\,x_{k+1}$ and Jacobian $x_{k+1}$ this becomes

$$k\,u^{k-1}\cdot\frac{x_{k+1}^{k}e^{-x_{k+1}}}{k!}.$$

The distribution function of $u$ is $u^k$, so $(T_k/T_{k+1})^{kb}$ is uniform. The exponent is $b$ for the first pair and $2b$ for the second and third breakdowns, so if the first breakdown is always overlooked, the next two give an apparent slope of $2b$. Events missed at random do no such harm. If each is recorded independently with the same probability $r$, the recorded events again form a Poisson process, with mean count $rM(t)$, and only $\eta$ changes.

## Finding the slope, and how real combs depart from the law

In this half $T_1<T_2$ are the first two breakdown times of a device, $M(t)=(t/\eta)^b$ is the mean count, and $x=M(t)$ is time measured by that count. Three results are carried over: $U=(T_1/T_2)^b$ is uniform on $(0,1)$; it is independent of $T_2$; and on the $x$ scale the first breakdown time and the wait for the second are independent, each exponentially distributed with mean one.

Define $Y=\ln(T_2/T_1)$. Since $U=e^{-bY}$,

$$P(Y>y)=P(U<e^{-by})=e^{-by}.$$

So $Y$ is exponentially distributed with rate $b$ and mean $1/b$. Let $k$ independent devices each supply a pair, and let $S$ be the sum of their $Y$ values. The density of $S$ is

$$p_k(S)=\frac{b^kS^{k-1}e^{-bS}}{(k-1)!}.$$

This holds for $k=1$, and adding one more device preserves the form:

$$\int_0^S\frac{b^ks^{k-1}e^{-bs}}{(k-1)!}\,b\,e^{-b(S-s)}ds=\frac{b^{k+1}e^{-bS}}{(k-1)!}\,\frac{S^k}{k}=p_{k+1}(S).$$

The mean of $1/S$ for $k\ge2$ is

$$\left\langle\frac1S\right\rangle=\frac{b^k}{(k-1)!}\int_0^\infty S^{k-2}e^{-bS}dS=\frac{b^k}{(k-1)!}\,\frac{(k-2)!}{b^{k-1}}=\frac{b}{k-1}.$$

Therefore

$$\hat b=\frac{k-1}{S}$$

has mean $b$. In the same way $\langle1/S^2\rangle=b^2/[(k-1)(k-2)]$ for $k\ge3$, so the variance of $\hat b$ is

$$b^2\left[\frac{k-1}{k-2}-1\right]=\frac{b^2}{k-2},$$

and the relative standard error is $1/\sqrt{k-2}$. For an interval, put $w=2bS$. Its density is $w^{k-1}e^{-w/2}/[2^k(k-1)!]$, the chi-square density with $2k$ degrees of freedom. With $\chi^2_p$ the value below which a fraction $p$ of that distribution lies, the 95 % interval is

$$\frac{\chi^2_{0.025}}{2S}<b<\frac{\chi^2_{0.975}}{2S}.$$

Devices need not share the same $\eta$. For each value of $\eta$ the ratio has the same law, so a mixture of devices has it too, and stopping the test at a fixed time does not change this. The spread of first breakdown times, by contrast, contains the variation of $\eta$. On the $x$ scale $T_1=\eta\,x_1^{1/b}$, so

$$\ln T_1=\ln\eta+\frac1b\ln x_1 .$$

For an exponential variable of mean one, $\langle x_1^{s}\rangle=\Gamma(1+s)$. The variance of $\ln x_1$ is the second derivative of $\ln\Gamma(1+s)$ at $s=0$, which is $\sum_{n\ge1}n^{-2}=\pi^2/6$. If $\ln\eta$ varies between devices with standard deviation $\sigma$, independently of $x_1$, then

$$\mathrm{var}(\ln T_1)=\frac{\pi^2}{6b^2}+\sigma^2 .$$

A slope inferred from this spread as if $\sigma$ were zero comes out too low on average over large samples.

The worked example is a simulated wafer of interconnect test combs with a low-k dielectric of the SiCOH type. The spacing is 50 nm and the voltage 25 V, which gives 0.5 V/nm or 5 MV/cm. The slope is $b=1.2$ and $\eta=1000$ s. The lifetime is taken to depend on the field $E$ as $\eta\propto e^{-\gamma E}$ with $\gamma=4$ cm/MV. If the mean spacing varies between devices by 2 nm, then to first order in this variation

$$\sigma=\gamma E\,\frac{2\ \text{nm}}{50\ \text{nm}}=4\times5\times0.04=0.80 .$$

A breakdown in such a dielectric can short the comb, and a second one would then go unseen. Each comb is therefore divided into 50 segments, each fed through its own series resistor of 1 Mohm outside the chip. A segment that fails is lost, and the others stay under voltage.

Of 60 devices, 49 showed two breakdowns before the test ended at 3000 s. The first of these pairs had $T_1=554.4$ s and $T_2=586.9$ s, so $T_1/T_2=0.945$ and $U=0.945^{1.2}=0.934$. Two breakdowns within 33 s may look like a linked event, yet the uniform law puts a fraction $1-0.934=0.066$ of all pairs at least this close in relative time. The sum over the 49 pairs was $S=34.457$, hence

$$\hat b=\frac{48}{34.457}=1.39,\qquad \frac{72.5}{68.91}=1.05<b<\frac{127.3}{68.91}=1.85 .$$

The interval contains the true value 1.2. The relative standard error $1/\sqrt{47}=0.15$ shows how little one wafer fixes the slope.

The expected standard deviation of $\ln T_1$ is $\sqrt{1.142+0.640}=1.335$. The slope inferred from it is $\pi/(\sqrt6\times1.335)=0.96$, which is 20 % below $b$. On this particular wafer, however, the spread of all 60 first times, followed past 3000 s where necessary, gave 1.25, nearer to the true slope than the value from the ratios. The standard deviation happened to be 1.02 here, well below the expected 1.335. A single small sample can thus hide the bias. Over 2000 simulated wafers the standard deviation was 1.338, as expected, and the mean slope from the ratios was 1.184. The 95 % intervals contained $b$ in 94.2 % of the wafers, which is 1.7 standard errors of that count below 95 %.

The mean of 1.184 lies slightly below 1.2 because a failed segment cannot fail again. Let segment $i$ carry a share $w_i$ of the breakdown rate, with $\sum_iw_i=1$. On the $x$ scale segment $i$ fails at the constant rate $w_i$. It is the first to fail with probability $w_i$, independently of $x_1$, and the remaining rate is $c=1-w_i$. The wait $y$ then has $P(y>z)=e^{-cz}$. The condition $x_1/(x_1+y)\le u$ means $y\ge x_1(1-u)/u$, so

$$F_c(u)=\int_0^\infty e^{-x_1}e^{-c\,x_1(1-u)/u}dx_1=\frac{u}{u+c(1-u)},$$

$$P(U\le u)=\sum_iw_i\,\frac{u}{u+(1-w_i)(1-u)} .$$

For equal segments $c=1-1/m$, where $m$ is their number. The departure $F_c(u)-u$ is largest where $dF_c/du=c/[u+c(1-u)]^2=1$, that is, where $u+c(1-u)=\sqrt c$. There $u=\sqrt c/(1+\sqrt c)$ and $F_c=u/\sqrt c=1/(1+\sqrt c)$, so the largest departure is

$$\frac{1-\sqrt c}{1+\sqrt c}.$$

For 50 equal segments this is 0.0051. In the simulated wafers the segment spacing also varies within a comb, with a standard deviation of 1 nm. The shares are then unequal and the departure is 0.0063.

The effect on the slope follows from the mean of $-\ln U$. Since $-\ln U=\int_U^1du/u$, that mean is $\int_0^1P(U\le u)\,du/u$. For one value of $c$,

$$\int_0^1\frac{du}{c+(1-c)u}=\frac{-\ln c}{1-c}.$$

With $1-c=w_i$ and weight $w_i$, the sum over segments is

$$\langle-\ln U\rangle=-\sum_i\ln(1-w_i).$$

It is 1.0127 for the unequal segments, where the ideal value is 1. The measured logarithms are longer by this factor on average, so to first order the mean slope becomes $1.2/1.0127=1.185$, in agreement with the simulated 1.184 within its sampling error. This estimate leaves out the end of the test, which matters here because $U$ is no longer strictly independent of $T_2$ once a failed segment is removed. With the end of test and the device spread of the example the estimate rises by about 0.003, less than the sampling error of about 0.004 in the simulated mean.

A second effect comes from the supply. The shorted segment draws about $25\ \text{V}/1\ \text{Mohm}=25$ µA. Through a shared source resistance of 1 kohm this lowers the voltage on all other segments by 25 mV and the field by 0.005 MV/cm. Assume that ageing depends on accumulated time, with each second after the first breakdown counting as $a=e^{-\gamma\,\delta E}=e^{-0.02}=0.980$ seconds at the original field. The second breakdown then occurs at the effective time $T_1+a(T_2-T_1)$, and it is this time that obeys the uniform law. With $q=T_1/T_2$,

$$\frac{T_1}{T_1+a(T_2-T_1)}=\frac{q}{q+a(1-q)} .$$

The right side increases with $q$, so for the observed $V=q^b$

$$P(V\le v)=\left[\frac{q}{q+a(1-q)}\right]^b,\qquad q=v^{1/b}.$$

The largest departure from the uniform law is 0.0053, and the mean of $-\ln V$ is 1.011. The droop was not part of the simulated wafers. With every pair seen it would lower the slope by a further 1.1 %, so the two effects together amount to about 2.3 %. With the end of test and the device spread of the example these figures are about 0.9 % and 1.9 %. Either way they are small beside the 15 % standard error of one wafer.

Readings taken once per second may fail to separate close pairs. The fraction of pairs less than $\delta=1$ s apart is

$$p=1-\int_0^\infty m(t)\,e^{-M(t+\delta)}dt ,$$

which is 0.11 % for $\eta=1000$ s in every device. Among the pairs seen with the device spread and the end of test of the example it is about 0.19 %. If these pairs are dropped, then for any event $A$

$$P(A)=(1-p)P(A\mid\text{kept})+p\,P(A\mid\text{dropped}),$$

and hence $P(A\mid\text{kept})-P(A)=p\,[P(A\mid\text{kept})-P(A\mid\text{dropped})]$. The distribution function of $U$ therefore moves by at most $p$.

A second population of defects does more. Suppose extrinsic failures add a mean count $0.1\,(t/\eta)^{0.5}$. The total is no longer a power law, and $(T_1/T_2)^{1.2}$ departs from uniformity by up to 0.026 when every pair is seen, the largest of the four effects sized here. The apparent slope from many such pairs is about 1.07 instead of 1.2. With the end of test and the device spread of the example, and with both populations sharing that spread, the departure is about 0.029. One wafer would not reveal it. The fraction of $k$ values of $U$ that lie below $u$ has a standard error $\sqrt{u(1-u)/k}\le1/(2\sqrt k)$, which for $k=49$ reaches 0.071. About 370 pairs are needed merely to bring that bound down to 0.026, the size of the departure itself. Reliable detection takes far more: with every pair seen and $b=1.2$ known in advance, a Kolmogorov-Smirnov test at the 5 % level finds this departure in only about 17 % of samples of 370 pairs, and in about 96 % of samples of 4000. When $b$ is estimated from the same pairs, the fitted slope absorbs part of the departure, which shrinks to about 0.017, and with a critical value that allows for the fit the rates fall to about 15 % and 89 %.

A spread in $b$ itself does not cancel either. The mean of $Y$ is then the mean of $1/b$ over the devices that supply pairs, so the method returns, for many pairs, the harmonic mean of their slopes. If the test ends at a fixed time, the chance that a device supplies a pair itself depends on its $b$.

Set beside real low-k interconnects, the spacing, field, slope and field acceleration used here are rough typical values for accelerated stress, and the spacing variations are rough as well. The resistor-fed segments are added here so that a second breakdown can be seen; an ordinary comb need not have them. The assumption most open to doubt is that the first breakdown leaves its surroundings unharmed, since heat or displaced metal could weaken neighbouring segments. If it multiplied the remaining rate on the $x$ scale by $c>1$, the formula for $F_c$ would still hold. For an illustrative $c=1.5$ and with every pair seen, the largest departure is $(\sqrt{1.5}-1)/(\sqrt{1.5}+1)=0.10$, and the mean of $-\ln U$ is $\ln1.5/0.5=0.81$, which raises the apparent slope by 23 %. With the end of test and the device spread of the example, the departure is about 0.09 and the slope rises by about 20 %. Either way, such damage would outweigh each of the four effects sized above: the removed segment, the voltage droop, the unresolved pairs and the extrinsic failures. The ratios alone cannot separate such damage from a larger $b$ when pairs are few. Nor do they give $\eta$ or its dependence on field and temperature, which a lifetime at operating conditions also requires. The numerical output follows below.

## Values computed for the example and the checks

```
slope b 1.20; eta 1000 s; end of test 3000 s
spacing 50 nm; voltage 25 V; field 5.00 MV/cm
field acceleration 4.0 cm/MV; segments per device 50
spacing sigma: devices 2.0 nm, segments 1.0 nm
sigma of ln eta between devices 0.800
sigma of ln eta between segments 0.400
UNIFORM LAW: level u, P(U<=u), P(U<=u given T2<=end)
  0.05  0.050000  0.050000
  0.10  0.100000  0.100000
  0.25  0.250000  0.250000
  0.50  0.500000  0.500000
  0.75  0.750000  0.750000
  0.90  0.900000  0.900000
mean count at end of test 3.7372
probability both breakdowns seen, no device spread 0.8872
median T2/T1 1.782; 90th percentile 6.813
thinned process: pairs 19935, KS distance 0.0045, limit 0.0138
rank correlation of U and T2 -0.0075
mean U for T1 < 0.2 eta: sample 0.1534, theory 0.1524
EXAMPLE WAFER (simulated)
devices 60; pairs seen 49; sum ln(T2/T1) 34.457
first seen pair: T1 554.41 s, T2 586.88 s
its T1/T2 0.9447; its U 0.9340
slope from ratios 1.393; 95% interval 1.052 to 1.847
slope from spread of first times 1.253
MANY WAFERS: 2000; mean slope from ratios 1.1835
interval coverage 0.9415
expected sd of ln T1 1.3350; sampled 1.3379
apparent slope from that expected spread 0.9607
NEGLECTED EFFECTS: largest shift of P(U<=u)
removed segment: equal 0.00505, uneven 0.00630
mean of -ln U with uneven segments 1.01267 (ideal 1)
segment resistor 1.0 Mohm; source 1.0 kohm
droop 25.0 mV; field loss 0.0050 MV/cm; clock 0.9802
droop shift 0.00527; mean of -ln U 1.01095
reading interval 1.0 s; unresolved pairs 0.111 %
extrinsic count at eta 0.10, slope 0.50
extrinsic shift 0.0263
```
